\section{The small-curvature effective mass and a wrong use of it}

A system that tunnels along a curved reaction path can cut the corner. The shortening of its path is expressed by an effective mass $\mu_{\rm eff}$ in the barrier integral. The first calculation below is wrong, because it also puts $\mu_{\rm eff}$ into the vibrational frequencies and, through them, into the partition function of the transition state.

\subsection{Conventions and model}

The Cartesian coordinates of an atom of mass $m_i$ are multiplied by $\sqrt{m_i/\mu}$, so that every direction has the same mass $\mu$. The minimum-energy path $\mathbf{x}(s)$ has arc length $s$ and unit tangent $\mathbf{e}=d\mathbf{x}/ds$. The potential along it, $V(s)$, is measured from the reactant minimum at $s=-s_0$ and reaches $V_0$ at the saddle point $s=0$. Perpendicular to the path are $F$ harmonic modes with unit vectors $\mathbf{e}_m$, coordinates $Q_m$ and force constants $\lambda_m=\mu\omega_m^2$. The curvature components and the total curvature $K\ge 0$ are
\begin{equation}
K_m=\mathbf{e}_m\cdot\frac{d\mathbf{e}}{ds},\qquad K^2=\sum_{m=1}^{F}K_m^2 .
\end{equation}
We assume that the mode vectors do not rotate into one another along the path, so that $d\mathbf{e}_m/ds=-K_m\mathbf{e}$. Overall rotation is left out and a single reaction path is counted. With $\beta=1/k_BT$, harmonic transition-state theory with a transmission coefficient $\kappa$ gives
\begin{equation}
k=\kappa\,\frac{k_BT}{h}\,\frac{Z^\ddagger}{Z_R}\,e^{-\beta V_0},\qquad
Z^\ddagger=\prod_{m=1}^{F}q\bigl(\omega_m(0)\bigr),\qquad
q(\omega)=\frac{1}{2\sinh(\beta\hbar\omega/2)} .
\label{eq:rate}
\end{equation}
Here $Z_R$ is the product of $q$ over the $F+1$ vibrations of the reactant. Each $q$ includes its zero-point energy.

The 1,5-hydrogen shift in \emph{cis}-1,3-pentadiene, C$_5$H$_8$, carries a hydrogen atom from the methyl group to the other end of the chain and reproduces the same compound. We therefore take a symmetric barrier, with $F=3\times13-7=32$ transverse modes. All parameters of the following model are assumed, and the numerical results belong to the model, not to the molecule. For $|s|\le s_0$ let
\begin{equation}
V(s)=V_0\cos^2\frac{\pi s}{2s_0},\qquad K(s)=K_0\cos^2\frac{\pi s}{2s_0}.
\label{eq:model}
\end{equation}
With the scaling mass $\mu=1$ amu, the assumed values are $V_0=1.5$ eV, $s_0=1$ \AA\ and $K_0=2$ \AA$^{-1}$.

The transverse frequencies are taken independent of $s$ and are quoted as wavenumbers $\omega/2\pi c$. Two modes, assumed at $3000$ and $1000$ cm$^{-1}$, carry the curvature; the first has an assumed constant share $K_1^2/K^2=0.5$. The others are spectators with $K_m=0$, assumed to comprise $7$ modes at $3000$ cm$^{-1}$, $15$ at $1200$ cm$^{-1}$ and $8$ at $400$ cm$^{-1}$. The remaining reactant vibration runs along $s$. Its frequency follows from $V''(-s_0)=\mu\omega_s^2$:
\begin{equation}
\omega_s=\frac{\pi}{s_0}\sqrt{\frac{V_0}{2\mu}},
\end{equation}
or $1419$ cm$^{-1}$.

\subsection{The wrong attempt}

\emph{Step 1.} Take the centrifugal-dominant small-curvature effective mass, which is derived below:
\begin{equation}
f(s)\equiv\frac{\mu_{\rm eff}}{\mu}
=\min\left\{1,\ \exp\left[-2a-a^2+\left(\frac{dt}{ds}\right)^2\right]\right\},
\label{eq:mueff}
\end{equation}
where
\begin{equation}
a=Kt,\qquad t=\sqrt{\frac{\hbar}{\mu\bar\omega}},\qquad
\bar\omega^2=\sum_m\left(\frac{K_m}{K}\right)^2\omega_m^2 .
\label{eq:t}
\end{equation}
In the model $\bar\omega$ corresponds to $2236$ cm$^{-1}$, and $t=0.123$ \AA\ is constant. At the saddle point $a$ and $f$ take the values $a_0=0.246$ and $f_0=0.576$. At the reactant minimum $K=0$ and $f=1$.

\emph{Step 2.} Define the ground-state adiabatic barrier
\begin{equation}
U(s)=V(s)+\frac{\hbar}{2}\sum_m\bigl[\omega_m(s)-\omega_m(-s_0)\bigr],
\end{equation}
with height $U_b$; in the model $U=V$ and $U_b=V_0$. Between the turning points $s_\pm$, at which $U=E$, the barrier integral is
\begin{equation}
\theta(E)=\frac{1}{\hbar}\int_{s_-}^{s_+}\sqrt{2\mu_{\rm eff}(s)\,[U(s)-E]}\;ds ,
\label{eq:theta}
\end{equation}
and the transmission coefficient, also derived below, is
\begin{equation}
\kappa=1+2\beta\int_0^{U_b}\frac{\sinh[\beta(U_b-E)]}{1+e^{2\theta(E)}}\,dE .
\label{eq:kappa}
\end{equation}
At $T=500$ K this gives $\kappa=4.68$.

\emph{Step 3 (wrong).} Argue that the system now has the mass $\mu_{\rm eff}$, so that its oscillators have the frequencies
\begin{equation}
\omega_m^*=\sqrt{\frac{\lambda_m}{\mu_{\rm eff}}}=\frac{\omega_m}{\sqrt f}
\qquad\text{(wrong)}.
\label{eq:wrong}
\end{equation}
The reactant is unchanged, and each frequency at the saddle point is multiplied by $1.32$.

\emph{Step 4.} Insert these frequencies into $Z^\ddagger$, keeping the $\kappa$ of Step 2. If $k$ is the value of Eq.~\eqref{eq:rate} with the original frequencies, the result is
\begin{equation}
k^*=Rk,\qquad
R=\prod_{m=1}^{F}\frac{\sinh(\beta\hbar\omega_m/2)}{\sinh\bigl(\beta\hbar\omega_m/2\sqrt{f_0}\bigr)}
\qquad\text{(wrong)}.
\label{eq:R}
\end{equation}
At $500$ K the wrong answer is $k^*=4.63 \times 10^{-11}$ s$^{-1}$.

\subsection{The symptom}

The correction has the wrong direction. Equation~\eqref{eq:kappa} gives $\kappa\ge1$, and lowering $\mu_{\rm eff}$ lowers $\theta$ and raises $\kappa$, so corner cutting should increase the rate. Yet Eq.~\eqref{eq:rate} with $\kappa=1$ and the original frequencies gives $0.0599$ s$^{-1}$, which is larger than $k^*$. Two tests locate the cause.

\emph{A spectator must cancel.} Since the mode vectors do not rotate into one another, a mode with $K_m=0$ has a fixed direction, $d\mathbf{e}_m/ds=0$. If its frequency is also constant, it separates from the rest of the Hamiltonian, and its energy is conserved during the reaction. Its thermal sum supplies the same factor $q(\omega_m)$ to the reactive flux and to $Z_R$, so the rate cannot depend on it. In Eq.~\eqref{eq:R}, however, one spectator at $3000$ cm$^{-1}$ multiplies the rate by $0.254$ at $500$ K. By adding uncoupled oscillators one could make $k^*$ as small as one pleased.

\emph{The classical rate must return at high temperature.} Since $\theta\ge0$, the denominator in Eq.~\eqref{eq:kappa} is at least 2. Hence $1\le\kappa\le\cosh\beta U_b$, and $\kappa\to1$ as $\beta\to0$. In the same limit $q\to1/\beta\hbar\omega$, and $k$ goes over into the classical transition-state rate, which in the model is $(\omega_s/2\pi)e^{-\beta V_0}$. Each factor of $R$ tends instead to $\sqrt{f_0}$, so that
\begin{equation}
\lim_{\beta\to0}\frac{k^*}{k}=f_0^{F/2}=1.47 \times 10^{-4}.
\end{equation}
Through $t$, this factor leaves Planck's constant in a rate that should be classical. Restricting Step 3 to the two modes that carry the curvature would satisfy the spectator test, but the limit would then be $f_0$, still different from 1.

\subsection{The faulty line}

The fault is Eq.~\eqref{eq:wrong}. To see which mass belongs to the transverse modes, write a point near the path as $\mathbf{r}=\mathbf{x}(s)+\sum_mQ_m\mathbf{e}_m$. With $d\mathbf{e}_m/ds=-K_m\mathbf{e}$, the line element is
\begin{equation}
|d\mathbf{r}|^2=g\,ds^2+\sum_m dQ_m^2,\qquad
g=\Bigl(1-\sum_mK_mQ_m\Bigr)^2 ,
\label{eq:metric}
\end{equation}
in the region $\sum_mK_mQ_m<1$. The kinetic energy is $\tfrac12\mu|\dot{\mathbf{r}}|^2$, and the classical Hamiltonian is
\begin{equation}
H=\frac{p_s^2}{2\mu g}+V(s)+\sum_m\left(\frac{p_m^2}{2\mu}+\frac12\lambda_mQ_m^2\right).
\label{eq:H}
\end{equation}
Curvature changes the inertia of the motion along $s$ to $\mu g$. The transverse modes keep the mass $\mu$, and their frequencies are $\sqrt{\lambda_m/\mu}$.

The factor $g$ does not reach the partition function through the motion along $s$ either. At fixed $Q_m$ the velocity is $\dot s=p_s/\mu g$, and the forward thermal flux through $s=0$ contains the integral
\begin{equation}
\frac1h\int_0^\infty\frac{p_s}{\mu g}\,e^{-\beta p_s^2/2\mu g}\,dp_s=\frac{k_BT}{h}
\end{equation}
for every $g>0$. What remains is $e^{-\beta V_0}$ times the phase-space integral of $F$ oscillators of mass $\mu$. Treating these as harmonic over their whole range and quantizing them gives the $Z^\ddagger$ of Eq.~\eqref{eq:rate}, in which no curvature appears.

\subsection{The mended derivation}

We add three premises to those of Eq.~\eqref{eq:H}. First, the transverse modes follow the motion adiabatically, and the transmission coefficient of their ground state is applied to the whole thermal rate. Second, the tunnelling path is displaced toward the centre of curvature as far as the zero-point turning point of the vibration in that direction, and the barrier along it is $U(s)$. Third, the ratios $K_m/K$ do not vary with $s$, and $Kt$ and $dt/ds$ are small enough to serve as expansion parameters.

The unit vector toward the centre of curvature is $\mathbf{n}=\sum_m(K_m/K)\,\mathbf{e}_m$. A displacement $t\mathbf{n}$ has the components $Q_m=tK_m/K$ and costs the potential energy
\begin{equation}
\frac12\sum_m\lambda_mQ_m^2=\frac12\mu t^2\sum_m\left(\frac{K_m}{K}\right)^2\omega_m^2
=\frac12\mu\bar\omega^2t^2 .
\end{equation}
The vibration along $\mathbf{n}$ thus has the frequency $\bar\omega$. Equating this energy to $\hbar\bar\omega/2$ gives $t=\sqrt{\hbar/\mu\bar\omega}$, as in Eq.~\eqref{eq:t}. A spectator has zero weight in $\bar\omega$.

On the displaced path $\sum_mK_mQ_m=Kt=a$ and $\sum_m dQ_m^2=dt^2$. By Eq.~\eqref{eq:metric} its arc length $\xi$ obeys
\begin{equation}
\left(\frac{d\xi}{ds}\right)^2=(1-a)^2+t'^2,\qquad t'=\frac{dt}{ds}.
\label{eq:length}
\end{equation}
The barrier integral of a particle of mass $\mu$ along this path is
\begin{equation}
\theta=\frac1\hbar\int\sqrt{2\mu(U-E)}\;d\xi
=\frac1\hbar\int_{s_-}^{s_+}\sqrt{2\mu\left(\frac{d\xi}{ds}\right)^2(U-E)}\;ds .
\end{equation}
Comparison with Eq.~\eqref{eq:theta} identifies $\mu_{\rm eff}/\mu$ with $(d\xi/ds)^2$. It is a squared ratio of two path lengths, produced by a change of variable in this one integral.

For $t'=0$, expression~\eqref{eq:length} collapses to zero at $a=1$, where the displaced path reaches the centre of curvature, and it rises again beyond. To obtain a form without this collapse, expand its logarithm, counting $a$ and $t'$ as first order:
\begin{equation}
\ln\bigl[(1-a)^2+t'^2\bigr]=-2a-a^2+t'^2+\left(2at'^2-\frac23a^3\right)+\cdots .
\end{equation}
Keep the terms through second order and exponentiate. The result agrees with Eq.~\eqref{eq:length} to that order. For $t'=0$ it is positive, decreases monotonically with $a$, and equals $e^{-3}$ at $a=1$; beyond second order it is a prescription. Finally, where the displaced path would be the longer one, we retain the length of the minimum-energy path, which caps the ratio at 1. This gives Eq.~\eqref{eq:mueff}.

Treat $E$ as continuous above the bottom of the reactant well, and take the uniform semiclassical probability $P(E)=1/(1+e^{2\theta})$ below the barrier top. Continue it by $P(U_b+x)=1-P(U_b-x)$ for $0<x<U_b$, and by $P=1$ at higher energies. The ratio of the thermal flux to its classical value is
\begin{equation}
\kappa=\beta\int_0^\infty P(E)\,e^{\beta(U_b-E)}\,dE
=1+\beta\int_0^{U_b}P(U_b-x)\left(e^{\beta x}-e^{-\beta x}\right)dx ,
\end{equation}
which is Eq.~\eqref{eq:kappa}. Steps 1 and 2 therefore stand. The quantities $\omega_m$, $t$, $U$, $Z^\ddagger$ and $Z_R$ are computed with $\mu$, and $\mu_{\rm eff}$ enters the rate through $\theta$.

In the model all transverse factors cancel between $Z^\ddagger$ and $Z_R$, and the mended rate constant is
\begin{equation}
k=\kappa\,\frac{k_BT}{h}\,2\sinh\left(\frac{\beta\hbar\omega_s}{2}\right)e^{-\beta V_0}.
\label{eq:right}
\end{equation}
It contains no spectator frequency and tends to the classical rate as $\beta\to0$, so it passes both tests.

\subsection{The size of the error}

For the barrier~\eqref{eq:model}, put $y=1-E/V_0$ and substitute $\sin(\pi s/2s_0)=\sqrt y\,\sin\psi$. Equation~\eqref{eq:theta} becomes
\begin{equation}
\theta=\frac{4V_0\,y}{\hbar\omega_s}\int_0^{\pi/2}
\frac{e^{-a-a^2/2}\cos^2\psi}{\sqrt{1-y\sin^2\psi}}\,d\psi,\qquad
a=a_0\,(1-y\sin^2\psi).
\end{equation}
Numerical integration of Eq.~\eqref{eq:kappa} then gives the values in the table. Here $\kappa_0$ is the transmission coefficient without corner cutting ($a_0=0$), $k$ is the mended rate~\eqref{eq:right}, and $R=k^*/k$ is the error factor. The last column, $R_2$, is the error factor when the slip is confined to the two modes that carry the curvature.

\begin{center}
\begin{tabular}{ccccccc}
\hline
$T$ (K) & $\kappa_0$ & $\kappa$ & $k$ (s$^{-1}$) & $k^*$ (s$^{-1}$, wrong) & $R$ & $R_2$\\
\hline
$400$ & $4.13$ & $22.4$ & $3.01 \times 10^{-4}$ & $3.73 \times 10^{-16}$ & $1.24 \times 10^{-12}$ & $0.0999$\\
$500$ & $2.23$ & $4.68$ & $0.281$ & $4.63 \times 10^{-11}$ & $1.65 \times 10^{-10}$ & $0.155$\\
$600$ & $1.69$ & $2.62$ & $43.7$ & $1.67 \times 10^{-7}$ & $3.83 \times 10^{-9}$ & $0.207$\\
\hline
\end{tabular}
\end{center}

The origin of the error shows when the zero-point energy is taken out of Eq.~\eqref{eq:R}:
\begin{equation}
R=e^{-\beta\Delta E}\prod_m\frac{1-e^{-\beta\hbar\omega_m}}{1-e^{-\beta\hbar\omega_m/\sqrt{f_0}}},\qquad
\Delta E=\left(f_0^{-1/2}-1\right)\sum_m\frac{\hbar\omega_m}{2}.
\end{equation}
The transverse zero-point energy of the model is $2.86$ eV, so the slip adds a spurious $\Delta E=0.909$ eV to a barrier of $1.5$ eV. At $500$ K this contributes a factor $6.83 \times 10^{-10}$ to $R$, and the remaining product contributes $0.242$. Since $f_0^{-1/2}-1=a_0+O(a_0^2)$, the spurious energy is of first order in the curvature, the same order as the change in $\theta$ that was to be calculated.

At $500$ K, corner cutting raises the rate of the model hydrogen shift by the factor $\kappa/\kappa_0=2.10$. The wrong attempt gives a rate that is too small by a factor of $6.05 \times 10^{9}$, or by $6.44$ if the slip is confined to two modes. Even in the confined form, $R_2\kappa/\kappa_0<1$ at all three temperatures, so that the slip turns the acceleration due to curvature into a retardation.